Dear colleague,

If the ions of a solid carry an electric dipole moment tied to their angular momentum, an electric field magnetises the solid, and a magnetised slab shows a voltage between its faces. Here is the derivation of both effects, followed by the voltage for a gadolinium iron garnet slab near its compensation temperature.

\section*{1. Premises and conventions}

I use SI units. There are $n$ magnetic ions per unit volume, each in a level of angular momentum quantum number $J>0$. The operator $J_z$ is dimensionless, with eigenvalues $m=-J,-J+1,\dots,J$. All fields point along $z$: $E$ is the macroscopic electric field in the sample and $B$ the magnetic flux density acting on an ion.

Within one level of a free ion, the Wigner--Eckart theorem makes the matrix elements of every vector operator proportional to those of $\mathbf J$. I assume that the crystal leaves the level unsplit and that the surroundings of the ion act isotropically. The coupling linear in the fields is then
\begin{equation}
H=-(\mu B+d_aE)\,\frac{J_z}{J}. \label{H}
\end{equation}
Here $\mu$ and $d_a$ are the signed $z$ components of the magnetic and electric moments in the state $m=J$. For a pure spin level with $g>0$ the magnetic moment is opposite to the spin, so $\mu=-g\mu_BJ$.

The electric moment is written $d_a=Kd_e$, where $d_e$ is the electron's dipole moment, counted positive along its spin. The factor $K$ contains both the response of the ion and the ratio of local to macroscopic field. No further local-field factor may therefore be applied to $d_a$.

Under parity $E$ changes sign and $J_z$ does not; under time reversal $J_z$ changes sign and $E$ does not. The term $d_aEJ_z/J$ is thus odd under both operations. I also assume a centrosymmetric crystal. With parity-conserving interactions alone its free energy is even in $E$ at fixed magnetisation, so it has no polarisation at $E=0$. In this model, a polarisation that reverses with the magnetisation comes from $d_a$.

\section*{2. Thermal average for one ion}

Let $k$ be Boltzmann's constant, $T$ the temperature, and
\begin{equation}
x=\frac{\mu B+d_aE}{kT}.
\end{equation}
The partition function is a geometric series with ratio $e^{x/J}$:
\begin{equation}
Z(x)=\sum_{m=-J}^{J}e^{xm/J}
=\frac{\sinh\left[(2J+1)x/(2J)\right]}{\sinh\left[x/(2J)\right]}. \label{Z}
\end{equation}
Differentiating $\ln Z$ brings down the factor $m/J$, so the mean alignment $p=\langle J_z\rangle/J$ is
\begin{equation}
p(x)=\frac{d\ln Z}{dx}
=\frac{2J+1}{2J}\coth\frac{(2J+1)x}{2J}-\frac{1}{2J}\coth\frac{x}{2J}. \label{p}
\end{equation}
A second derivative gives the variance of the alignment:
\begin{equation}
\frac{dp}{dx}=\left\langle\frac{m^2}{J^2}\right\rangle-\left\langle\frac{m}{J}\right\rangle^2>0. \label{var}
\end{equation}
It is positive because $m$ takes more than one value with nonzero probability. Hence $p$ rises steadily with $x$. It is odd, because $Z$ is even, and it tends to $\pm1$ as $x\to\pm\infty$.

At $x=0$ all $2J+1$ states are equally likely and $\langle m\rangle=0$. With $\sum_m m^2=J(J+1)(2J+1)/3$, Eq.~(\ref{var}) gives the slope $(J+1)/(3J)$, and therefore
\begin{equation}
p(x)=\frac{J+1}{3J}\,x+O(x^3). \label{small}
\end{equation}

\section*{3. Magnetisation and polarisation}

First take ions that do not interact with one another. Excluding the energy of the fields in vacuum, the free energy density obeys $df=-M\,dB-P\,dE$ at constant $T$. With relative permittivity $\varepsilon_r$ for the ordinary dielectric response,
\begin{equation}
f=-nkT\ln Z(x)-\frac{1}{2}\varepsilon_0(\varepsilon_r-1)E^2. \label{f}
\end{equation}
Since $\partial x/\partial B=\mu/kT$ and $\partial x/\partial E=d_a/kT$, differentiation gives
\begin{equation}
M=n\mu\,p(x),\qquad
P=n d_a\,p(x)+\varepsilon_0(\varepsilon_r-1)E. \label{MP}
\end{equation}

For a paramagnet at $B=0$, inserting Eq.~(\ref{small}) and keeping first order in $E$ yields
\begin{equation}
M=\frac{n\mu d_a(J+1)}{3JkT}\,E
=\chi_B\,\frac{d_a}{\mu}\,E,\qquad
\chi_B=\left(\frac{\partial M}{\partial B}\right)_{B=E=0}
=\frac{n\mu^2(J+1)}{3JkT}. \label{ME}
\end{equation}
Note that $\chi_B$ is the derivative with respect to $B$, and so carries the dimension of $1/\mu_0$.

For the converse effect, call the first part of the polarisation $P_d=nd_ap$. Dividing it by $M$ gives, at any degree of alignment,
\begin{equation}
P_d=\frac{d_a}{\mu}\,M. \label{ratio}
\end{equation}
At saturation $|p|=1$ and $|P_d|=n|d_a|$. The polarisation is parallel to $M$ if $d_a/\mu>0$ and antiparallel if $d_a/\mu<0$.

\section*{4. From polarisation to voltage}

Take a uniform slab of thickness $t$ between electrodes at $z=0$ and $z=t$, wide enough for edge fields to be ignored. Let the lower electrode carry free charge $\sigma$ per unit area. Gauss's law at that electrode gives
\begin{equation}
\varepsilon_0\varepsilon_rE+P_d=\sigma .
\end{equation}
The voltage of the upper electrode relative to the lower one is $V=-Et$, so
\begin{equation}
V=\frac{(P_d-\sigma)\,t}{\varepsilon_0\varepsilon_r}. \label{V}
\end{equation}
The field $E$ produced by $P_d$ is proportional to $d_a$. It shifts $x$ by an amount of order $d_a^2$ and hence $P_d=nd_ap(x)$ by one of order $d_a^3$, which I drop. If the voltmeter and the slab pass no charge, $\sigma$ is constant, and reversing $P_d$ changes $V$ by $2|P_d|t/(\varepsilon_0\varepsilon_r)$ whatever the value of $\sigma$.

\section*{5. Two opposed sublattices}

In the garnet model, gadolinium ions with density $n$ and a pure spin level feel an exchange field $sB_{\mathrm{ex}}$ from the iron. Here $B_{\mathrm{ex}}>0$ is constant and $s=\pm1$ labels the two orientations of the whole magnetic structure. Replacing $B$ by $sB_{\mathrm{ex}}$ in Eq.~(\ref{MP}), and using that $p$ is odd, gives the gadolinium magnetisation
\begin{equation}
M_G=s\,m_G,\qquad m_G=n|\mu|\,p\left(\frac{|\mu|B_{\mathrm{ex}}}{kT}\right). \label{MG}
\end{equation}
The iron magnetisation is $-s\,m_F$. I assume that $m_F$ does not depend on temperature and that the iron ions have no electric moment of this kind.

By Eq.~(\ref{var}), $m_G$ falls steadily from $n|\mu|$ at $T\to0$ to zero at $T\to\infty$. If $m_F<n|\mu|$, there is one compensation temperature $T_c$, at which $m_G=m_F$. The net magnetisation $s(m_G-m_F)$ vanishes there, but Eq.~(\ref{ratio}), applied to gadolinium, leaves
\begin{equation}
P_d=s\,\frac{d_a}{\mu}\,m_G\;\longrightarrow\; s\,\frac{d_a}{\mu}\,m_F .
\end{equation}

Now apply a weak field $B_0>0$ that selects the orientation but is neglected in $m_G$. The orientation-dependent energy density is $-s(m_G-m_F)B_0$. Its minimum is at $s=+1$ below $T_c$ and at $s=-1$ above. I take the slab to be in this state throughout. Warming it through $T_c$ in a constant field then reverses $P_d$, and by Eq.~(\ref{V}) the voltage steps by
\begin{equation}
V(T_c^-)-V(T_c^+)=\frac{2d_a}{\mu}\,\frac{m_Ft}{\varepsilon_0\varepsilon_r}. \label{jump}
\end{equation}
A spurious voltage proportional to the net magnetisation behaves differently. In the selected state the net magnetisation is $|m_G-m_F|$, which passes continuously through zero, so such a voltage has no step at $T_c$.

\section*{6. Numerical illustration}

The following numbers describe a model of Gd$_3$Fe$_5$O$_{12}$. The slab thickness is given as $t=$ 10 mm. All other material parameters are assumed:

\begin{itemize}
\item gadolinium: $J=$ 3.5, $g=$ 2, $n=$ 12 nm$^{-3}$;
\item iron: a net moment of 5 $\mu_B$ per formula unit, hence per three gadolinium ions;
\item exchange field: $B_{\mathrm{ex}}=$ 30 T;
\item relative permittivity: $\varepsilon_r=$ 15;
\item electric moment: $K=$ −2 and $d_e=e\ell$, with $e$ the elementary charge and $\ell=$ 10⁻³⁰ cm.
\end{itemize}

Compensation requires $p=m_F/(n|\mu|)=$ 0.238. Solving Eq.~(\ref{p}) gives $|\mu|B_{\mathrm{ex}}/(kT_c)=$ 0.571, so $T_c=$ 247 K. At 20 K below and above this temperature, with $\sigma=0$ and the orientation selected by $B_0$, the model gives

\begin{center}
\begin{tabular}{lccc}
 & $T$ (K) & net magnetisation (A/m) & $V$ (V)\\
\hline
below $T_c$ & 227 & 1.53 × 10⁴ & 7.46 × 10⁻¹⁶\\
above $T_c$ & 267 & 1.32 × 10⁴ & −6.40 × 10⁻¹⁶
\end{tabular}
\end{center}

The net magnetisation points along $B_0$ in both rows, while the voltage has opposite signs. At $T_c$ itself, Eq.~(\ref{jump}) gives a voltage step of 1.38 × 10⁻¹⁵ V.